**Chemical diffusion of doubly charged vacancies with electron polarons**

For zero current and local neutrality, the program tests `D_chem = 3 Dv Dn/(Dn + 2 Dv)`, where `Dv` and `Dn` are the vacancy and polaron diffusivities. It asserts that the slow decay rate of the linear drift-diffusion-Poisson equations agrees with this formula for `Dn/Dv` from 0.001 to 1000, and with its extension to fixed acceptors. A nonlinear simulation at `Dn/Dv = 20` gives `D_chem/Dv = 2.7247`, against 2.7273 from the formula, and the internal field is also compared. Finite differences of the chemical potentials give the fast-polaron factor 3 by a separate route. For round parameters in the rough regime of strongly reduced barium titanate at 1200 K, the output gives `D_chem = 2.994e-5 cm2/s`, or 2.994 times `Dv`. Acceptors, site exclusion, Coulomb nonideality and polaron trapping, taken one at a time with the assumed inputs, give fast-polaron factors between 2.87 and 3.11.

## Numerical check

```python
"""Chemical diffusion of doubly charged vacancies and electron polarons.

Result under test, for zero current and local neutrality n = 2c:
    D_chem = 3 Dv Dn / (Dn + 2 Dv), approaching 3 Dv when Dn >> Dv.
c, n: vacancy and polaron concentrations; Dv, Dn: their diffusivities.
The field obeys (d phi/dx)/kT = w (d ln c/dx), w = (Dn-Dv)/(Dn+2Dv).
Independent checks solve drift, diffusion and Poisson's equation without
imposing neutrality, or differentiate chemical potentials numerically.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def chemical_diffusivity(Dv, Dn):
    return 3 * Dv * Dn / (Dn + 2 * Dv)


def field_weight(Dv, Dn):
    return (Dn - Dv) / (Dn + 2 * Dv)


def doped_diffusivity(c, n, Dv, Dn):
    return Dv * Dn * (n + 4 * c) / (4 * c * Dv + n * Dn)


def slow_mode(k, c, n, Dv, Dn, charge=2):
    """Slow decay rate / k^2 and relative charge imbalance.

    k is the wave number times the Debye length. Any fixed background
    charge makes the uniform state neutral. Poisson's equation is kept.
    """
    q = 1 / (charge**2 * c + n)
    matrix = np.array([
        [Dv * (k**2 + charge**2 * c * q), -Dv * charge * c * q],
        [-Dn * charge * n * q, Dn * (k**2 + n * q)]])
    rates, vectors = np.linalg.eig(matrix)
    index = np.argmin(rates.real)
    dc, dn = vectors[:, index].real
    return rates[index].real / k**2, (charge * dc - dn) / (charge * dc)


# Linear response for slow, equal and fast polarons.
ratios = [0.001, 0.1, 1.0, 10.0, 100.0, 1000.0]
mode_values = []
for ratio in ratios:
    value, _ = slow_mode(1e-3, 1.0, 2.0, 1.0, ratio)
    mode_values.append(value)
    assert abs(value / chemical_diffusivity(1.0, ratio) - 1) < 2e-5
very_fast = slow_mode(1e-2, 1.0, 2.0, 1.0, 1e5)[0]
assert abs(very_fast - 3) < 1e-3
assert abs(mode_values[0] / (1.5 * ratios[0]) - 1) < 1e-3
decoupled = slow_mode(100.0, 1.0, 2.0, 1.0, 1000.0)[0]
assert abs(decoupled - 1) < 1e-3
single_charge = slow_mode(1e-2, 1.0, 1.0, 1.0, 1e5, charge=1)[0]
assert abs(single_charge - 2) < 1e-3
for acceptor in [0.1, 0.5, 1.5]:
    n_doped = 2 - acceptor
    value = slow_mode(1e-3, 1.0, n_doped, 1.0, 30.0)[0]
    formula = doped_diffusivity(1.0, n_doped, 1.0, 30.0)
    assert abs(value / formula - 1) < 2e-5
ratio_one_percent = brentq(
    lambda r: slow_mode(1e-3, 1.0, 2.0, 1.0, r)[0] - 2.97, 10, 1000)
assert abs(2 / (ratio_one_percent + 2) - 0.01) < 1e-5

# Nonlinear simulation in a sealed unit length, with Dv = kT = 1.
cells, sim_ratio, sim_debye = 40, 20.0, 0.005
h = 1 / cells
x = (np.arange(cells) + 0.5) * h
poisson_strength = 1 / (6 * sim_debye**2)


def electric_field(c, n):
    return poisson_strength * h * np.cumsum(2 * c - n)[:-1]


def carrier_rates(_, state):
    c, n = state[:cells], state[cells:]
    field = electric_field(c, n)
    c_face, n_face = (c[1:] + c[:-1]) / 2, (n[1:] + n[:-1]) / 2
    flux_v = -np.diff(c) / h + 2 * c_face * field
    flux_n = sim_ratio * (-np.diff(n) / h - n_face * field)
    dc = -np.diff(np.concatenate(([0.0], flux_v, [0.0]))) / h
    dn = -np.diff(np.concatenate(([0.0], flux_n, [0.0]))) / h
    return np.concatenate((dc, dn))


start_c = 1 + 0.5 * np.cos(np.pi * x)
sim_time = 0.035
solution = solve_ivp(carrier_rates, (0, sim_time),
                     np.concatenate((start_c, 2 * start_c)),
                     method="BDF", rtol=1e-8, atol=1e-10)
assert solution.success
end_c, end_n = solution.y[:cells, -1], solution.y[cells:, -1]
cosine = np.cos(np.pi * x)
sim_D = -np.log((end_c @ cosine) / (start_c @ cosine))
sim_D /= np.pi**2 * sim_time
sim_formula = chemical_diffusivity(1.0, sim_ratio)
# Grid and finite-Debye-length errors are each below about 0.1 percent.
assert abs(sim_D / sim_formula - 1) < 3e-3
log_gradient = np.diff(end_c) / h / ((end_c[1:] + end_c[:-1]) / 2)
measured_weight = -electric_field(end_c, end_n) / log_gradient
sim_weight = np.mean(measured_weight)
assert np.max(abs(measured_weight - field_weight(1.0, sim_ratio))) < 0.01

# Rough regime of strongly reduced barium titanate; round model inputs.
temperature = 1200.0             # K
Dv = 1.0e-5                      # cm2/s
mobility = 0.10                  # cm2/Vs
vacancy_content = 1.0e-3         # per formula unit
cell_length = 0.40               # nm
permittivity = 200.0             # relative
film = 1000.0                    # nm
acceptor_content = 1.0e-4        # per formula unit
binding = 0.20                   # eV

kT = const.k * temperature / const.e
Dn = mobility * kT
D_chem = chemical_diffusivity(Dv, Dn)
weight = field_weight(Dv, Dn)
drift_share = 2 * weight / (1 + 2 * weight)
density_nm = vacancy_content / cell_length**3
density_cm = density_nm * 1e21
relaxation = (film * 1e-7)**2 / (np.pi**2 * D_chem)
voltage = weight * kT * np.log(1.1 / 0.9)
mean_field = voltage / film * 10
hop_drop_ratio = voltage / film * cell_length / kT
hopping_mobility_scale = const.e * (cell_length * 1e-9)**2 / const.hbar * 1e4
assert mobility < hopping_mobility_scale


def debye_length(content):
    """Debye length in nm from the SI expression."""
    charge_sum = 6 * content / (cell_length * 1e-9)**3
    return 1e9 * np.sqrt(permittivity * const.epsilon_0 * kT
                         / (const.e * charge_sum))


debye = debye_length(vacancy_content)
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
debye_atomic = np.sqrt(permittivity * kT / hartree_eV
                       / (4 * np.pi * 6 * density_nm * bohr_nm**3))
assert abs(debye_atomic * bohr_nm / debye - 1) < 1e-6
film_D, imbalance = slow_mode(np.pi * debye / film, 1.0, 2.0, Dv, Dn)
debye_shift = film_D / D_chem - 1
assert abs(debye_shift) < 0.001 and abs(imbalance) < 0.001


# Fast-polaron factors: mobile amount times potential slope per total amount.
def ideal(total):
    return total, np.log(total) + 2 * np.log(2 * total)


def with_acceptors(total):
    electrons = 2 * total - acceptor_content
    return total, np.log(total) + 2 * np.log(electrons)


def with_exclusion(total):
    site_v, site_n = total / 3, 2 * total
    potential = np.log(site_v / (1 - site_v))
    potential += 2 * np.log(site_n / (1 - site_n))
    return total * (1 - site_v), potential


bjerrum = const.e / (4 * np.pi * const.epsilon_0 * permittivity * kT) * 1e9


def with_coulomb(total):
    log_gamma_unit = -bjerrum / (2 * debye_length(total))
    return total, ideal(total)[1] + (4 + 2) * log_gamma_unit


# A vacancy has two neighbouring titanium sites for a bound polaron.
binding_constant = 2 * np.exp(binding / kT)


def free_vacancies(total):
    def excess(c):
        n = 2 * c / (1 - binding_constant * c)
        return c + binding_constant * c * n - total
    return brentq(excess, total * 0.1, total, xtol=1e-17)


def with_fixed_traps(total):
    c = free_vacancies(total)
    n = 2 * c / (1 - binding_constant * c)
    return c, np.log(c) + 2 * np.log(n)


def with_mobile_traps(total):
    return total, with_fixed_traps(total)[1]


def fast_factor(model):
    step = 1e-4 * vacancy_content
    upper = model(vacancy_content + step)[1]
    lower = model(vacancy_content - step)[1]
    return model(vacancy_content)[0] * (upper - lower) / (2 * step)


factor_ideal = fast_factor(ideal)
factor_acceptor = fast_factor(with_acceptors)
factor_exclusion = fast_factor(with_exclusion)
factor_coulomb = fast_factor(with_coulomb)
factor_fixed = fast_factor(with_fixed_traps)
factor_mobile = fast_factor(with_mobile_traps)
trapped = 1 - free_vacancies(vacancy_content) / vacancy_content
assert abs(factor_ideal - 3) < 1e-6
electron_content = 2 * vacancy_content - acceptor_content
assert abs(factor_acceptor - 1 - 4 * vacancy_content / electron_content) < 1e-6
assert abs(factor_coulomb - 3 + 1.5 * bjerrum / debye) < 1e-6
for factor in [factor_acceptor, factor_exclusion, factor_coulomb,
               factor_fixed, factor_mobile]:
    assert abs(factor / 3 - 1) < 0.10

print("Slow-mode D_chem/Dv from drift, diffusion and Poisson:")
for ratio, value in zip(ratios, mode_values):
    print(f"  Dn/Dv = {ratio:g}: {value:.5f}")
print(f"Dn/Dv for 1% shortfall from 3: {ratio_one_percent:.1f}")
print(f"Decoupled short-wave D/Dv: {decoupled:.4f}")
print(f"Singly charged fast-polaron factor: {single_charge:.4f}")
print(f"Nonlinear test Dn/Dv: {sim_ratio:.0f}")
print(f"Nonlinear D_chem/Dv, simulated: {sim_D:.4f}")
print(f"Nonlinear D_chem/Dv, formula: {sim_formula:.4f}")
print(f"Nonlinear field weight, simulated: {sim_weight:.4f}")
print(f"Nonlinear field weight, formula: {field_weight(1, sim_ratio):.4f}")
print("Example: rough regime of strongly reduced barium titanate")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {kT:.4f} eV")
print(f"Vacancy diffusivity: {Dv:.2e} cm2/s")
print(f"Polaron mobility: {mobility:.2f} cm2/Vs")
print(f"Mobility scale e a^2/hbar: {hopping_mobility_scale:.2f} cm2/Vs")
print(f"Polaron diffusivity: {Dn:.4e} cm2/s")
print(f"Diffusivity ratio Dn/Dv: {Dn / Dv:.1f}")
print(f"Vacancies per formula unit: {vacancy_content:.4f}")
print(f"Cell length: {cell_length:.2f} nm")
print(f"Vacancy density: {density_cm:.4e} cm^-3")
print(f"Polaron density: {2 * density_cm:.4e} cm^-3")
print(f"Relative permittivity: {permittivity:.0f}")
print(f"Film thickness: {film:.0f} nm")
print(f"Field weight w: {weight:.5f}")
print(f"D_chem: {D_chem:.4e} cm2/s = {D_chem * 1e4:.4f} angstrom2/ps")
print(f"D_chem/Dv: {D_chem / Dv:.4f}")
print(f"Drift share of vacancy flux: {drift_share:.4f}")
print(f"Slowest sealed-film relaxation time: {relaxation:.3e} s")
print(f"Voltage for end contents +10% and -10%: {voltage:.5f} V")
print(f"Mean internal field magnitude: {mean_field:.3e} MV/cm")
print(f"Energy drop per cell / kT: {hop_drop_ratio:.2e}")
print(f"Debye length: {debye:.3f} nm")
print(f"Relative charge imbalance of slow mode: {imbalance:.2e}")
print(f"Finite-Debye-length change of D_chem: {100 * debye_shift:.4f} %")
print("Neglected effects, taken singly, in the fast-polaron limit:")
print(f"Ideal factor from chemical potentials: {factor_ideal:.4f}")
print(f"Assumed acceptors per formula unit: {acceptor_content:.4f}")
print(f"Factor with acceptors: {factor_acceptor:.4f}")
print(f"Factor with site exclusion: {factor_exclusion:.4f}")
print(f"Bjerrum length: {bjerrum:.4f} nm")
print(f"Factor with Coulomb nonideality: {factor_coulomb:.4f}")
print(f"Assumed polaron-vacancy binding: {binding:.2f} eV")
print(f"Fraction of vacancies with a bound polaron: {trapped:.4f}")
print(f"Factor with immobile bound pairs: {factor_fixed:.4f}")
print(f"Factor with equally mobile pairs: {factor_mobile:.4f}")
print("all good")
```

Printed output:

```
Slow-mode D_chem/Dv from drift, diffusion and Poisson:
  Dn/Dv = 0.001: 0.00150
  Dn/Dv = 0.1: 0.14286
  Dn/Dv = 1: 1.00000
  Dn/Dv = 10: 2.50000
  Dn/Dv = 100: 2.94117
  Dn/Dv = 1000: 2.99401
Dn/Dv for 1% shortfall from 3: 198.0
Decoupled short-wave D/Dv: 1.0001
Singly charged fast-polaron factor: 1.9998
Nonlinear test Dn/Dv: 20
Nonlinear D_chem/Dv, simulated: 2.7247
Nonlinear D_chem/Dv, formula: 2.7273
Nonlinear field weight, simulated: 0.8631
Nonlinear field weight, formula: 0.8636
Example: rough regime of strongly reduced barium titanate
Temperature: 1200 K
Thermal energy: 0.1034 eV
Vacancy diffusivity: 1.00e-05 cm2/s
Polaron mobility: 0.10 cm2/Vs
Mobility scale e a^2/hbar: 2.43 cm2/Vs
Polaron diffusivity: 1.0341e-02 cm2/s
Diffusivity ratio Dn/Dv: 1034.1
Vacancies per formula unit: 0.0010
Cell length: 0.40 nm
Vacancy density: 1.5625e+19 cm^-3
Polaron density: 3.1250e+19 cm^-3
Relative permittivity: 200
Film thickness: 1000 nm
Field weight w: 0.99710
D_chem: 2.9942e-05 cm2/s = 0.2994 angstrom2/ps
D_chem/Dv: 2.9942
Drift share of vacancy flux: 0.6660
Slowest sealed-film relaxation time: 3.384e-05 s
Voltage for end contents +10% and -10%: 0.02069 V
Mean internal field magnitude: 2.069e-04 MV/cm
Energy drop per cell / kT: 8.00e-05
Debye length: 3.492 nm
Relative charge imbalance of slow mode: 3.60e-04
Finite-Debye-length change of D_chem: -0.0239 %
Neglected effects, taken singly, in the fast-polaron limit:
Ideal factor from chemical potentials: 3.0000
Assumed acceptors per formula unit: 0.0001
Factor with acceptors: 3.1053
Factor with site exclusion: 3.0033
Bjerrum length: 0.0696 nm
Factor with Coulomb nonideality: 2.9701
Assumed polaron-vacancy binding: 0.20 eV
Fraction of vacancies with a bound polaron: 0.0266
Factor with immobile bound pairs: 2.8695
Factor with equally mobile pairs: 2.9479
all good
```
